# Why 99.9 percent of the correlation energy may not be enough: a program that tests the result

```python
"""
Result under test: recovering 99.9 percent of the correlation energy E_c loses
0.001*|E_c|, which grows with molecular size; with one truncation threshold the
loss differs between a folded and an extended chain, so it cancels incompletely.

Method: frozen-core MP2/6-31G of alkanes with localized occupied orbitals i, j.
K[i,j,a,b] = (ia|jb), T = first-order amplitudes, a, b = virtual orbitals.
Pair natural orbitals (PNOs) diagonalize a pair density built from T; those with
occupation below a threshold are discarded and the amplitudes are solved again.
Loss = truncated minus full correlation energy (positive). Energies in hartree.
"""
import numpy as np
from scipy import constants
from scipy.linalg import qr, sqrtm
from pyscf import gto, scf, mp, lib

BOHR = constants.physical_constants["Bohr radius"][0] * 1e10
HARTREE = constants.physical_constants["Hartree energy"][0]
KCAL = HARTREE * constants.N_A / 4184.0
CC_BOND, CH_BOND = 1.54, 1.09  # angstrom, chosen model geometry
TETRAHEDRON = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)


def build_alkane(directions):
    """Ideal tetrahedral alkane; directions[k] is the axis of C-C bond k."""
    carbons = [np.zeros(3)]
    for k, d in enumerate(directions):
        carbons.append(carbons[-1] + (-1) ** k * CC_BOND * TETRAHEDRON[d])
    hydrogens, midpoints, places = [], [], []
    for k, carbon in enumerate(carbons):
        used = set(directions[max(k - 1, 0):k + 1])
        for d in set(range(4)) - used:
            h = carbon + (-1) ** k * CH_BOND * TETRAHEDRON[d]
            hydrogens.append(h)
            midpoints.append((carbon + h) / 2)
            places.append(float(k))
        if k + 1 < len(carbons):
            midpoints.append((carbon + carbons[k + 1]) / 2)
            places.append(k + 0.5)
    return (np.array(carbons), np.array(hydrogens),
            np.array(midpoints), np.array(places))


def boys_rotation(dipole):
    """Jacobi sweeps maximizing the sum of squared orbital centroids."""
    n = dipole.shape[1]
    dipole = dipole.copy()
    total = np.eye(n)
    for _ in range(100):
        largest = 0.0
        for i in range(n):
            for j in range(i):
                gap = dipole[:, i, i] - dipole[:, j, j]
                cross = dipole[:, i, j]
                angle = 0.25 * np.arctan2(gap @ cross, gap @ gap / 4 - cross @ cross)
                if abs(angle) < 1e-7:
                    continue
                largest = max(largest, abs(angle))
                c, s = np.cos(angle), np.sin(angle)
                turn = np.array([[c, -s], [s, c]])
                ij = [i, j]
                dipole[:, :, ij] = dipole[:, :, ij] @ turn
                dipole[:, ij, :] = turn.T @ dipole[:, ij, :]
                total[:, ij] = total[:, ij] @ turn
        if largest < 1e-6:
            return total, np.einsum("xii->ix", dipole)
    raise RuntimeError("orbital localization did not converge")


def rotate_pairs(matrix, tensor):
    """Apply matrix to both occupied indices of tensor[i,j,a,b]."""
    half = np.tensordot(matrix, tensor, axes=(1, 0))
    return np.tensordot(matrix, half, axes=(1, 1)).swapaxes(0, 1)


class Alkane:
    def __init__(self, directions):
        self.carbons, self.hydrogens, midpoints, places = build_alkane(directions)
        n_core = len(self.carbons)
        atoms = [("C", x / BOHR) for x in self.carbons]
        atoms += [("H", x / BOHR) for x in self.hydrogens]
        self.mol = gto.M(atom=atoms, basis="6-31g", unit="Bohr", verbose=0)
        mf = scf.RHF(self.mol).density_fit(auxbasis="cc-pvdz-jkfit")
        mf.conv_tol = 1e-9
        self.e_hf = mf.kernel()
        assert mf.converged
        n_occ = self.mol.nelectron // 2
        occ, vir = mf.mo_coeff[:, n_core:n_occ], mf.mo_coeff[:, n_occ:]
        e_occ, self.e_vir = mf.mo_energy[n_core:n_occ], mf.mo_energy[n_occ:]

        # Localize: pivoted QR gives the start, Jacobi sweeps finish the job.
        root = np.real(sqrtm(mf.get_ovlp()))
        start = qr(occ.T @ root, mode="economic", pivoting=True)[0]
        dip = np.array([(occ @ start).T @ d @ (occ @ start)
                        for d in self.mol.intor("int1e_r")])
        turn, centroids = boys_rotation(dip)
        gaps = np.linalg.norm(centroids[:, None] * BOHR - midpoints[None], axis=2)
        bond = gaps.argmin(axis=1)
        assert len(set(bond)) == len(places)  # exactly one orbital per bond
        u = (start @ turn)[:, np.argsort(bond)]
        self.separation = abs(places[:, None] - places[None])
        self.fock = u.T @ np.diag(e_occ) @ u

        local = occ @ u
        factors = np.concatenate([local.T @ (lib.unpack_tril(block) @ vir)
                                  for block in mf.with_df.loop()])
        n, v = local.shape[1], vir.shape[1]
        flat = factors.reshape(len(factors), n * v)
        self.k = np.ascontiguousarray(
            (flat.T @ flat).reshape(n, v, n, v).transpose(0, 2, 1, 3))
        self.sum_vir = self.e_vir[:, None] + self.e_vir[None]
        canonical = rotate_pairs(u, self.k)
        canonical /= (e_occ[:, None, None, None] + e_occ[None, :, None, None]
                      - self.sum_vir)
        t = rotate_pairs(u.T, canonical)
        self.pair_energy = np.sum(self.k * (2 * t - t.swapaxes(2, 3)), axis=(2, 3))
        self.e_corr = self.pair_energy.sum()
        self.make_pnos(t)

    def make_pnos(self, t):
        self.pnos = {}
        for i in range(len(t)):
            for j in range(i + 1):
                a = t[i, j]
                b = (4 * a - 2 * a.T) / (1 + (i == j))
                number, vectors = np.linalg.eigh(b.T @ a + b @ a.T)
                number, vectors = number[::-1], vectors[:, ::-1]
                kp = vectors.T @ self.k[i, j] @ vectors
                tp = vectors.T @ a @ vectors
                blocks = (kp * (2 * tp - tp.T)).cumsum(0).cumsum(1).diagonal()
                self.pnos[i, j] = number, vectors, np.append(0.0, blocks)

    def projected_losses(self, threshold):
        """Pair losses when the full amplitudes are simply cut, not solved again."""
        kept = np.zeros_like(self.pair_energy)
        for (i, j), (number, _, blocks) in self.pnos.items():
            kept[i, j] = kept[j, i] = blocks[np.count_nonzero(number > threshold)]
        return kept - self.pair_energy

    def solve(self, threshold):
        """MP2 amplitudes solved from zero in the retained PNO spaces."""
        spaces, count = {}, []
        for (i, j), (number, vectors, _) in self.pnos.items():
            n = np.count_nonzero(number > threshold)
            count.append(n)
            if n:
                w = vectors[:, :n]
                eps, q = np.linalg.eigh((w.T * self.e_vir) @ w)
                gap = (eps[:, None] + eps[None]
                       - self.fock[i, i] - self.fock[j, j])
                spaces[i, j] = w @ q, gap
        t, old = np.zeros_like(self.k), 0.0
        for _ in range(40):
            g = np.tensordot(self.fock, t, axes=(1, 0))
            residual = self.k + self.sum_vir * t - g - g.transpose(1, 0, 3, 2)
            energy = np.sum((2 * t - t.swapaxes(2, 3)) * (self.k + residual))
            if abs(energy - old) < 1e-7 and energy < 0:
                return energy, np.mean(count)
            old = energy
            for (i, j), (w, gap) in spaces.items():
                t[i, j] -= w @ ((w.T @ residual[i, j] @ w) / gap) @ w.T
                if i != j:
                    t[j, i] = t[i, j].T
        raise RuntimeError("local MP2 iterations did not converge")


def threshold_for_loss(system, wanted):
    """Occupation threshold giving the wanted projected loss (bisection)."""
    low, high = -14.0, -2.0
    for _ in range(35):
        middle = (low + high) / 2
        if system.projected_losses(10 ** middle).sum() > wanted:
            high = middle
        else:
            low = middle
    return 10 ** low


butane = Alkane([0, 1, 0])
hexane = Alkane([0, 1, 0, 1, 0])
extended = Alkane([0, 1, 0, 1, 0, 1, 0])
folded = Alkane([1, 0, 2, 3, 2, 1, 0])

# Conventional MP2 with exact integrals; the tolerance is the density-fitting error.
exact_mf = scf.RHF(butane.mol).run(conv_tol=1e-9)
conventional = mp.MP2(exact_mf, frozen=4).kernel()[0]
assert abs(conventional - butane.e_corr) < 5e-4
# The iterative solver with every PNO kept must return the canonical energy.
untruncated = butane.solve(-1.0)[0]
assert abs(untruncated - butane.e_corr) < 1e-6

# Set the threshold so that the extended octane recovers 99.9 percent.
goal = 0.001 * abs(extended.e_corr)
first = threshold_for_loss(extended, goal)
first_loss = extended.solve(first)[0] - extended.e_corr
threshold = threshold_for_loss(extended, goal * goal / first_loss)

names = ["butane extended", "hexane extended", "octane extended", "octane folded"]
systems = [butane, hexane, extended, folded]
solutions = [s.solve(threshold) for s in systems]
losses = np.array([sol[0] - s.e_corr for s, sol in zip(systems, solutions)])
fractions = np.array([sol[0] / s.e_corr for s, sol in zip(systems, solutions)])
assert np.all(losses > 0)  # variational bound
assert abs(fractions[2] - 0.999) < 1e-4

# Growth with size.
step_one = hexane.e_corr - butane.e_corr
step_two = extended.e_corr - hexane.e_corr
assert abs(step_two / step_one - 1) < 0.01
loss_ratio = (losses[2] - losses[1]) / (losses[1] - losses[0])
assert 0.7 < loss_ratio < 1.4
per_carbon = step_two / 2
carbons_for_three = 8 + (-3.0 - extended.e_corr) / per_carbon

# Incomplete cancellation, and the part of distant pairs in it at this one threshold.
difference = folded.e_corr - extended.e_corr
excess = losses[3] - losses[2]
equal_fraction_error = 0.001 * abs(difference)
assert difference < 0
assert excess > 3 * equal_fraction_error
far = extended.separation > 2
cut_extended = extended.projected_losses(threshold)
cut_folded = folded.projected_losses(threshold)
cut_excess = cut_folded.sum() - cut_extended.sum()
far_excess = cut_folded[far].sum() - cut_extended[far].sum()
far_fraction = 1 - cut_folded[far].sum() / abs(folded.pair_energy[far].sum())
assert far_excess > 0.5 * cut_excess > 0
assert far_fraction < fractions[3]

hh = np.linalg.norm(folded.hydrogens[:, None] - folded.hydrogens[None], axis=2)
closest = hh[np.triu_indices(len(hh), 1)].min()
print(f"1 hartree = {KCAL:.3f} kcal/mol")
print(f"0.1 percent of 3 hartree: {0.003 * KCAL:.3f} kcal/mol")
print(f"C-C and C-H bond lengths: {CC_BOND} and {CH_BOND} angstrom")
for label, s in (("extended", extended), ("folded", folded)):
    span = np.linalg.norm(s.carbons[-1] - s.carbons[0])
    print(f"octane {label}: end-to-end C...C distance {span:.2f} angstrom")
print(f"octane folded: closest H...H distance (both on one carbon, not a fold contact) {closest:.2f} angstrom")
print(f"butane E_c, exact integrals: {conventional:.6f} hartree")
print(f"butane E_c, localized pairs: {butane.e_corr:.6f} hartree")
print(f"butane E_c, solver without truncation: {untruncated:.6f} hartree")
print(f"PNO occupation threshold: {threshold:.2e}")
print(f"octane virtual orbitals: {len(extended.e_vir)}")
for name, s, sol, loss, f in zip(names, systems, solutions, losses, fractions):
    print(f"{name}: full E_c {s.e_corr:.6f} hartree")
    print(f"  truncated E_c {sol[0]:.6f} hartree, mean PNOs per pair {sol[1]:.1f}")
    print(f"  recovered {100 * f:.3f} percent, loss {1000 * loss:.4f} millihartree")
print(f"E_c per added CH2: {per_carbon:.5f} hartree")
print(f"ratio of successive loss increments: {loss_ratio:.3f}")
print(f"extended-chain carbons for |E_c| = 3 hartree: {carbons_for_three:.1f}")
print(f"HF energy, folded - extended: {1000 * (folded.e_hf - extended.e_hf):.3f} millihartree")
print(f"full E_c, folded - extended: {1000 * difference:.3f} millihartree")
print(f"excess loss of folded: {1000 * excess:.4f} millihartree = {excess * KCAL:.4f} kcal/mol")
print(f"excess loss / loss of extended: {100 * excess / losses[2]:.1f} percent")
print(f"excess loss / |E_c difference|: {100 * excess / abs(difference):.2f} percent")
print(f"error if both recovered 99.9 percent: {1000 * equal_fraction_error:.4f} millihartree")
print("Full amplitudes cut without solving again:")
print(f"  excess loss, all pairs: {1000 * cut_excess:.4f} millihartree")
print(f"  excess loss, pairs over 2 carbons apart: {1000 * far_excess:.4f} millihartree")
print(f"  recovered part of those pairs, folded: {100 * far_fraction:.2f} percent")
for target in (0.99, 0.999, 0.9999):
    cut = threshold_for_loss(extended, (1 - target) * abs(extended.e_corr))
    lx, lf = (1000 * s.projected_losses(cut).sum() for s in (extended, folded))
    print(f"  target {100 * target:.2f} percent: threshold {cut:.1e}, loss extended "
          f"{lx:.4f}, folded {lf:.4f} millihartree")
print("every check passed")
```

Running it gives:

```
1 hartree = 627.509 kcal/mol
0.1 percent of 3 hartree: 1.883 kcal/mol
C-C and C-H bond lengths: 1.54 and 1.09 angstrom
octane extended: end-to-end C...C distance 8.85 angstrom
octane folded: end-to-end C...C distance 3.88 angstrom
octane folded: closest H...H distance (both on one carbon, not a fold contact) 1.78 angstrom
butane E_c, exact integrals: -0.370133 hartree
butane E_c, localized pairs: -0.370067 hartree
butane E_c, solver without truncation: -0.370067 hartree
PNO occupation threshold: 3.62e-07
octane virtual orbitals: 75
butane extended: full E_c -0.370067 hartree
  truncated E_c -0.369832 hartree, mean PNOs per pair 14.1
  recovered 99.936 percent, loss 0.2353 millihartree
hexane extended: full E_c -0.552620 hartree
  truncated E_c -0.552141 hartree, mean PNOs per pair 12.2
  recovered 99.913 percent, loss 0.4793 millihartree
octane extended: full E_c -0.735231 hartree
  truncated E_c -0.734496 hartree, mean PNOs per pair 10.4
  recovered 99.900 percent, loss 0.7357 millihartree
octane folded: full E_c -0.742522 hartree
  truncated E_c -0.741736 hartree, mean PNOs per pair 12.0
  recovered 99.894 percent, loss 0.7854 millihartree
E_c per added CH2: -0.09131 hartree
ratio of successive loss increments: 1.051
extended-chain carbons for |E_c| = 3 hartree: 32.8
HF energy, folded - extended: 20.170 millihartree
full E_c, folded - extended: -7.290 millihartree
excess loss of folded: 0.0497 millihartree = 0.0312 kcal/mol
excess loss / loss of extended: 6.8 percent
excess loss / |E_c difference|: 0.68 percent
error if both recovered 99.9 percent: 0.0073 millihartree
Full amplitudes cut without solving again:
  excess loss, all pairs: 0.0503 millihartree
  excess loss, pairs over 2 carbons apart: 0.0361 millihartree
  recovered part of those pairs, folded: 98.41 percent
  target 99.00 percent: threshold 1.0e-05, loss extended 7.3509, folded 8.9906 millihartree
  target 99.90 percent: threshold 5.2e-07, loss extended 0.7349, folded 0.8614 millihartree
  target 99.99 percent: threshold 3.4e-08, loss extended 0.0735, folded 0.0964 millihartree
every check passed
```
